# Motionally narrowed valley relaxation of excitons in a twofold-winding exchange field: a numerical check

```python
# Result under test: an exciton valley pseudospin S precesses about an in-plane
# exchange field Omega*(cos 2phi, sin 2phi, 0), phi = direction of momentum Q.
# With fast scattering (Omega*tau << 1) valley polarisation S_z decays at
# Omega^2*tau2 and intervalley coherence S_x, S_y at half that rate.
# tau_n = relaxation time of the n-th angular harmonic, Gamma = thermal mean
# of Omega^2*tau, r = energy relaxation rate, x = kinetic energy / kT.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded
from scipy.special import eval_laguerre, roots_laguerre


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


# ---- exchange matrix from a real-space sum over dipole-dipole interactions ----
# dipoles in planes a height h apart; the Fourier sum should be 2 pi Q exp(-Q h)
height, q_test, phi_test = 1.0, 0.7, 0.4
dr, n_theta = 0.02, 400
radius = ((np.arange(7500) + 0.5) * dr)[:, None]
theta = (2 * np.pi * np.arange(n_theta) / n_theta)[None, :]
px, py = radius * np.cos(theta), radius * np.sin(theta)
dist = np.sqrt(radius**2 + height**2)
t_xx = dist**-3 - 3 * px**2 * dist**-5
t_yy = dist**-3 - 3 * py**2 * dist**-5
t_xy = -3 * px * py * dist**-5
wave = np.exp(-1j * q_test * (px * np.cos(phi_test) + py * np.sin(phi_test)))
area = radius * dr * 2 * np.pi / n_theta
dip_k, dip_kp = np.array([1, 1j]), np.array([1, -1j])


def dipole_sum(left, right):
    a, b = left.conj(), right
    tensor = (a[0] * b[0] * t_xx + a[1] * b[1] * t_yy
              + (a[0] * b[1] + a[1] * b[0]) * t_xy)
    return np.sum(tensor * wave * area)


size = 2 * np.pi * q_test * np.exp(-q_test * height)
assert abs(dipole_sum(dip_k, dip_kp) / (size * np.exp(-2j * phi_test)) - 1) < 2e-3
assert abs(dipole_sum(dip_k, dip_k) / size - 1) < 2e-3

# ---- screening by a polarisable sheet: finite-difference Poisson equation ----
kappa_t, r0_t, q_t, dz, n_z = 4.0, 8.0, 0.5, 0.01, 4001
mid = n_z // 2
diagonal = np.full(n_z, 2 * kappa_t / dz**2 + kappa_t * q_t**2)
diagonal[mid] += 2 * r0_t / dz * q_t**2
side = np.full(n_z, -kappa_t / dz**2)
source = np.zeros(n_z)
source[mid] = 1 / dz
potential = solve_banded((1, 1), np.array([side, diagonal, side]), source)
assert abs(potential[mid] * 2 * q_t * (kappa_t + r0_t * q_t) - 1) < 1e-3

# ---- full kinetic operator on a ring of momentum directions ----
N_DIR = 32
angles = 2 * np.pi * np.arange(N_DIR) / N_DIR


def isotropic(angle):
    return np.ones_like(angle)


def anisotropic(angle):
    return (1 + 0.6 * np.cos(angle) + 0.4 * np.cos(2 * angle)
            - 0.2 * np.cos(4 * angle))


def harmonic_time(kernel, n):
    return 1 / np.mean(kernel(angles) * (1 - np.cos(n * angles)))


def kinetic_operator(omega, kernel, winding=2, omega_z3=0.0, static_x=0.0):
    scatter = kernel(angles[:, None] - angles[None, :]) / N_DIR
    scatter = scatter - np.diag(scatter.sum(axis=0))
    operator = np.kron(scatter, np.eye(3))
    for i, phi in enumerate(angles):
        ox = omega * np.cos(winding * phi) + static_x
        oy = omega * np.sin(winding * phi)
        oz = omega_z3 * np.cos(3 * phi)
        operator[3*i:3*i+3, 3*i:3*i+3] += np.array(
            [[0, -oz, oy], [oz, 0, -ox], [-oy, ox, 0]])
    return operator


def slow_rates(*args, **kwargs):
    rates = -np.linalg.eigvals(kinetic_operator(*args, **kwargs))
    return rates[np.argsort(rates.real)][:3]


tau1, tau2, tau3, tau4 = [harmonic_time(anisotropic, n) for n in (1, 2, 3, 4)]
om = 0.03
coh_a, coh_b, pol = slow_rates(om, anisotropic).real
exact_pol = (1 - np.sqrt(1 - 4 * om**2 * tau2**2)) / (2 * tau2)
assert abs(pol / exact_pol - 1) < 1e-8
assert abs(coh_a / coh_b - 1) < 1e-6
lead = om**2 * tau2 / 2
coh_shift = om**2 * tau2 * (tau2 - tau4) / 2
assert abs((coh_a / lead - 1) / coh_shift - 1) < 0.05
ratio_shift = om**2 * tau2 * (tau2 + tau4) / 2
assert abs((pol / coh_a / 2 - 1) / ratio_shift - 1) < 0.05
closure = om**2 / 2 * (1 / coh_a - 1 / (1 / tau4 - coh_a))
assert abs(closure * tau2 - 1 + coh_a * tau2) < 1e-6
ring_ratio = pol / coh_a

# winding once selects tau1 instead of tau2
once = slow_rates(om, anisotropic, winding=1).real
assert abs(once[2] / (om**2 * tau1) - 1) < 0.01
assert abs(once[2] / (om**2 * tau2) - 1) > 0.05

# a fluctuating out-of-plane field speeds up coherence decay only
om3 = 0.6 * om
warped = slow_rates(om, anisotropic, omega_z3=om3).real
coh_warped = om**2 * tau2 / 2 + om3**2 * tau3 / 2
assert np.allclose(warped[:2], coh_warped, rtol=0.01)
assert abs(warped[2] / (om**2 * tau2) - 1) < 0.01

# uniform in-plane splitting: beats start at (gamma_z - gamma_x)/2
threshold = (pol - coh_a) / 2
below = slow_rates(om, anisotropic, static_x=0.9 * threshold)
above = slow_rates(om, anisotropic, static_x=1.1 * threshold)
assert np.max(abs(below.imag)) < 1e-5 * pol
assert np.max(abs(above.imag)) > 0.05 * pol

# slow scattering: valley polarisation oscillates inside an envelope exp(-t/2tau)
spectrum = np.linalg.eigvals(kinetic_operator(1.0, isotropic))
assert np.min(abs(spectrum - (-0.5 + 1j * np.sqrt(0.75)))) < 1e-8

# ---- thermal gas without energy relaxation: non-exponential decay ----
om_t = 0.02
gamma_t = om_t**2
nodes, weights = roots_laguerre(20)
pol_t = coh_t = 0.0
for node, weight in zip(nodes, weights):
    operator = kinetic_operator(om_t * np.sqrt(node), isotropic)
    step = expm(operator / gamma_t)
    start_z = np.tile([0.0, 0.0, 1.0], N_DIR)
    start_x = np.tile([1.0, 0.0, 0.0], N_DIR)
    pol_t += weight * np.mean((step @ start_z)[2::3])
    coh_t += weight * np.mean((step @ (step @ start_x))[0::3])
assert abs(pol_t - 1 / (1 + 1)) < 3e-3      # 1/(1+Gamma t) at Gamma t = 1
assert abs(coh_t - pol_t) < 3e-3            # coherence at twice the time


# ---- energy drift from explicit acoustic-phonon emission and absorption ----
def phonon_drift(x, eta):
    # energies in kT, momenta in thermal units, eta^2 = 2 M s^2 / kT, tau = 1
    ang = (np.arange(4000) + 0.5) * 2 * np.pi / 4000
    k, total = np.sqrt(x), 0.0
    for sign in (1, -1):                    # +1 emission, -1 absorption
        final = np.full_like(ang, x)
        for _ in range(60):
            k2 = np.sqrt(final)
            q = np.sqrt(x + final - 2 * k * k2 * np.cos(ang))
            final = x - sign * eta * q
        jacobian = 1 + sign * eta * (k2 - k * np.cos(ang)) / (2 * k2 * q)
        occupation = 1 / np.expm1(eta * q)
        rate = eta / 2 * q * (occupation + (sign > 0)) / jacobian
        total += np.mean(-sign * eta * q * rate)
    return total


for x_test in (0.4, 2.5):
    assert abs(phonon_drift(x_test, 0.02) / (-0.02**2 * (x_test - 1)) - 1) < 0.03

# ---- slowest decay with energy diffusion, diagonalised in Laguerre functions ----
lag_x, lag_w = roots_laguerre(100)


def thermal_rate(sink, relax, n_basis=16):
    basis = np.array([eval_laguerre(n, lag_x) for n in range(n_basis)])
    matrix = (basis * lag_w * sink(lag_x)) @ basis.T
    return np.linalg.eigvalsh(matrix + relax * np.diag(np.arange(n_basis)))[0]


for g in (0.05, 0.5):
    root = (np.sqrt(1 + 4 * g) - 1) / 2
    assert abs(thermal_rate(lambda x: g * x, 1.0) / root - 1) < 1e-6
slow_ratio = (thermal_rate(lambda x: 20 * x, 1.0, 60)
              / thermal_rate(lambda x: 10 * x, 1.0, 60))
assert np.sqrt(2) < slow_ratio < 1.6

# ---- worked example: model interlayer excitons, aligned valleys, no warping ----
HBAR = const.hbar / const.e * 1e15          # meV ps
COULOMB = const.e / const.epsilon_0 * 1e9   # e^2/eps0 in eV nm
temperature, mass, tau = 100.0, 1.0, 0.3    # K, electron masses, ps
dipole, bohr, kappa, r0 = 0.02, 2.0, 4.0, 8.0   # nm, nm, none, nm
sound, density = 4.0, 1e10                  # nm/ps, cm^-2
photon, lifetime = 1.35, 5000.0             # eV, ps
charge_width, moire = 0.5, 1.0              # nm, meV
kt = const.k * temperature / const.e * 1e3  # meV


def thermal_momentum(m):                    # nm^-1, kinetic energy = kT
    return np.sqrt(2 * m * const.m_e * const.k * temperature) / const.hbar * 1e-9


def splitting(q, ell, radius_b, eps, r_layer):   # meV
    contact = 2 / (np.pi * radius_b**2)
    return 1e3 * COULOMB * contact * ell**2 * q / (eps + r_layer * q)


q_th = thermal_momentum(mass)


def sink_z(x, ell=dipole, width=0.0):       # Omega^2 tau in 1/ps
    q = q_th * np.sqrt(x)
    omega = splitting(q, ell, bohr, kappa, r0) * np.exp(-q * width) / HBAR
    return omega**2 * tau


ms2 = mass * const.m_e * (sound * 1e3)**2 / const.e * 1e3   # meV
relax = 2 * ms2 / (kt * tau)
gamma = quad(lambda x: np.exp(-x) * sink_z(x), 0, 60)[0]
assert abs(np.sum(lag_w * sink_z(lag_x)) / gamma - 1) < 1e-3
rate_z = thermal_rate(sink_z, relax)
rate_x = thermal_rate(lambda x: sink_z(x) / 2, relax)
assert abs(thermal_rate(sink_z, relax, 24) / rate_z - 1) < 1e-4
split_th = splitting(q_th, dipole, bohr, kappa, r0)
om_tau = split_th / HBAR * tau
single = slow_rates(om_tau, isotropic).real
rate_half = thermal_rate(lambda x: sink_z(x, dipole / 2), relax)
rate_wide = thermal_rate(lambda x: sink_z(x, dipole, charge_width), relax)
diffusivity = const.k * temperature * tau * 1e-12 / (mass * const.m_e) * 1e4
q_light = np.sqrt(kappa) * photon * const.e / (const.hbar * const.c) * 1e-9
filling = density * 1e-14 * 4 * np.pi / (2 * q_th**2)
assert om_tau < 0.2 and rate_z < relax

show("Ring test: polarisation/coherence rate ratio", ring_ratio)
show("Slow energy relaxation (Gamma/r = 20, Omega proportional to Q): late ratio", slow_ratio)
print("Interlayer exciton inputs (rough)")
show("Temperature", temperature, "K")
show("Exciton mass", mass, "electron masses")
show("Scattering time tau", tau, "ps")
show("Transition dipole length", dipole, "nm")
show("Exciton Bohr radius", bohr, "nm")
show("Surrounding dielectric constant", kappa)
show("Layer screening length r0", r0, "nm")
show("Sound velocity", sound, "nm/ps")
show("Exciton density", density, "cm^-2")
show("Photon energy", photon, "eV")
print("Interlayer exciton results")
show("Thermal energy kT", kt, "meV")
show("Thermal momentum", q_th, "nm^-1")
show("Hydrogen-like contact density |phi(0)|^2", 2 / (np.pi * bohr**2), "nm^-2")
show("Exchange splitting at thermal momentum", split_th, "meV")
show("Precession frequency Omega", split_th / HBAR, "rad/ps")
show("Omega*tau", om_tau)
show("Diffusivity", diffusivity, "cm^2/s")
show("Mean narrowed rate Gamma", gamma * 1e3, "1/ns")
show("Narrowed polarisation time 1/Gamma", 1 / gamma, "ps")
show("Narrowed coherence time 2/Gamma", 2 / gamma, "ps")
show("Energy relaxation time 1/r if phonons alone set tau", 1 / relax, "ps")
show("Polarisation time with energy relaxation", 1 / rate_z, "ps")
show("Coherence time with energy relaxation", 1 / rate_x, "ps")
show("Ratio of the two decay rates", rate_z / rate_x)
show("Polarisation time for half the dipole", 1e-3 / rate_half, "ns")
print("Some neglected effects (trigonal warping and valley misalignment, not sized here, can spoil the ratio)")
show("Rate ratio at thermal momentum, finite Omega*tau", single[2] / single[0])
show("kT*tau/hbar", kt * tau / HBAR)
show("Exchange splitting / kT", split_th / kt)
show("Largest phonon energy at thermal momentum / kT", 2 * np.sqrt(2 * ms2 / kt))
show("Occupation of lowest state", filling)
show("Fraction of excitons in light cone", 1 - np.exp(-(q_light / q_th)**2))
show("Assumed height between two transition-charge planes", charge_width, "nm")
show("Polarisation time from coupling between the planes alone (overstates the effect of spread charge)", 1 / rate_wide, "ps")
show("Assumed residual moire potential", moire, "meV")
show("Moire potential / kT", moire / kt)
show("Static splitting that starts beats", HBAR * (rate_z - rate_x) / 2 * 1e3, "ueV")
show("Assumed exciton lifetime", lifetime * 1e-3, "ns")
raw = (rate_z + 1 / lifetime) / (rate_x + 1 / lifetime)
show("Rate ratio of unnormalised signals", raw)

# contrast: intralayer excitons of monolayer WSe2, rough parameters
mass_i, tau_i, dipole_i, bohr_i, r0_i = 0.7, 0.1, 0.19, 1.2, 4.5
split_i = splitting(thermal_momentum(mass_i), dipole_i, bohr_i, kappa, r0_i)
print("Intralayer WSe2 exciton for contrast (rough, hydrogen-like contact density overstates splitting)")
show("Mass", mass_i, "electron masses")
show("Scattering time", tau_i, "ps")
show("Dipole length", dipole_i, "nm")
show("Bohr radius", bohr_i, "nm")
show("Layer screening length", r0_i, "nm")
show("Exchange splitting", split_i, "meV")
show("Omega*tau", split_i / HBAR * tau_i)
show("Exchange splitting / kT", split_i / kt)
print("checks complete")
```

Printed output:

```
Ring test: polarisation/coherence rate ratio: 2.002
Slow energy relaxation (Gamma/r = 20, Omega proportional to Q): late ratio: 1.481
Interlayer exciton inputs (rough)
Temperature: 100 K
Exciton mass: 1 electron masses
Scattering time tau: 0.3 ps
Transition dipole length: 0.02 nm
Exciton Bohr radius: 2 nm
Surrounding dielectric constant: 4
Layer screening length r0: 8 nm
Sound velocity: 4 nm/ps
Exciton density: 1e+10 cm^-2
Photon energy: 1.35 eV
Interlayer exciton results
Thermal energy kT: 8.617 meV
Thermal momentum: 0.4756 nm^-1
Hydrogen-like contact density |phi(0)|^2: 0.1592 nm^-2
Exchange splitting at thermal momentum: 0.0702 meV
Precession frequency Omega: 0.1066 rad/ps
Omega*tau: 0.03199
Diffusivity: 4.547 cm^2/s
Mean narrowed rate Gamma: 2.873 1/ns
Narrowed polarisation time 1/Gamma: 348.1 ps
Narrowed coherence time 2/Gamma: 696.2 ps
Energy relaxation time 1/r if phonons alone set tau: 14.21 ps
Polarisation time with energy relaxation: 351.9 ps
Coherence time with energy relaxation: 700.1 ps
Ratio of the two decay rates: 1.989
Polarisation time for half the dipole: 5.573 ns
Some neglected effects (trigonal warping and valley misalignment, not sized here, can spoil the ratio)
Rate ratio at thermal momentum, finite Omega*tau: 2.002
kT*tau/hbar: 3.928
Exchange splitting / kT: 0.008146
Largest phonon energy at thermal momentum / kT: 0.2906
Occupation of lowest state: 0.002778
Fraction of excitons in light cone: 0.0008274
Assumed height between two transition-charge planes: 0.5 nm
Polarisation time from coupling between the planes alone (overstates the effect of spread charge): 585.9 ps
Assumed residual moire potential: 1 meV
Moire potential / kT: 0.116
Static splitting that starts beats: 0.465 ueV
Assumed exciton lifetime: 5 ns
Rate ratio of unnormalised signals: 1.868
Intralayer WSe2 exciton for contrast (rough, hydrogen-like contact density overstates splitting)
Mass: 0.7 electron masses
Scattering time: 0.1 ps
Dipole length: 0.19 nm
Bohr radius: 1.2 nm
Layer screening length: 4.5 nm
Exchange splitting: 19.84 meV
Omega*tau: 3.015
Exchange splitting / kT: 2.303
checks complete
```
